# Why a shared floating electrode destabilizes two unpolarized ferroelectric grains

Two ferroelectric grains, each 10 nm thick, sit on one floating metal plate, and the plate lies on 5 nm of dielectric. A dielectric of 2.73 nm would already be enough to hold both grains at zero polarization against equal changes, and with 5 nm the restoring stiffness is $+0.348$ in units of the ferroelectric's own negative stiffness. For opposite changes in the two grains the stiffness is $-1.000$, the value of a ferroelectric with no dielectric at all. These notes separate the contributions to the two numbers and weigh them.

## The model and its energy

Each grain has area $A$, thickness $t$ and a uniform polarization $P_i$ normal to the film. Its Landau energy density is

$$f(P)=\tfrac12 aP^2+\tfrac14 bP^4,\qquad a<0,\; b>0,$$

so $P=0$ is a maximum of $f$, and the minima lie at $\pm P_s$ with $P_s^2=-a/b$. The remaining, linear response of the grain is a background dielectric constant $\varepsilon_b$. The algebra is in atomic units, $4\pi\varepsilon_0=1$.

The top electrode is common and is held at voltage $V$ relative to the bottom electrode. Fields count as positive from top to bottom. Let $q_i$ be the free charge per area on the top electrode over grain $i$. Gauss's law gives

$$4\pi q_i=\varepsilon_bE_i+4\pi P_i .$$

The upper face of the plate carries $-q_iA$ under grain $i$. The plate is neutral, so its lower face carries $A(q_1+q_2)$. The plate is also an equipotential, so this charge spreads evenly over the area $2A$, with density $(q_1+q_2)/2$.

The energy per grain area has four parts.

- **Ferroelectric.** The Landau part is $t f(P_i)$. The background field energy is $t\varepsilon_bE_i^2/8\pi=2\pi t(q_i-P_i)^2/\varepsilon_b$.
- **Local series layer.** Imperfect screening in the electrodes acts like a thin dielectric belonging to each grain. If $s$ is its thickness divided by its dielectric constant, it costs $2\pi s\,q_i^2$.
- **Shared dielectric.** With $D=d/\varepsilon_D$, an area $2A$ at charge density $(q_1+q_2)/2$ stores $2\cdot2\pi D\,[(q_1+q_2)/2]^2=\pi D(q_1+q_2)^2$.
- **Voltage source.** It contributes $-V(q_1+q_2)$.

Hence

$$U=\sum_i\Big[tf(P_i)+\frac{2\pi t}{\varepsilon_b}(q_i-P_i)^2+2\pi s\,q_i^2\Big]+\pi D(q_1+q_2)^2-V(q_1+q_2).$$

The shared dielectric sees the sum of the charges and nothing else.

## Separating the two motions

The free charges adjust until $\partial U/\partial q_i=0$. Since $4\pi(q_i-P_i)/\varepsilon_b=E_i$, this condition is the voltage loop through grain $i$:

$$tE_i+4\pi s\,q_i+2\pi D(q_1+q_2)=V .$$

Define half-sums and half-differences, $P_\pm=(P_1\pm P_2)/2$, and likewise for $q$ and $E$. Half the sum and half the difference of the two loops are

$$tE_++4\pi(s+D)q_+=V,\qquad tE_-+4\pi s\,q_-=0 .$$

The term with $D$ is the same in both loops and cancels in the difference.

Take $V=0$ and write $S_+=s+D$, $S_-=s$. Inserting $q=P+\varepsilon_bE/4\pi$ gives $E(t+\varepsilon_bS)=-4\pi SP$, or

$$E_\pm=-\frac{4\pi S_\pm}{t+\varepsilon_bS_\pm}\,P_\pm .$$

This is the depolarizing field. To turn it into a stiffness, differentiate $U$ with respect to $P_i$. The charges are stationary, so their own change does not contribute at first order, and

$$\frac{dU}{dP_i}=t\,[f'(P_i)-E_i].$$

Near zero $f'(P)\approx aP$. For a displacement $P_1=p$, $P_2=\pm p$ the energy is therefore $U=tK_\pm p^2$, with

$$K_\pm=a+\frac{4\pi S_\pm}{t+\varepsilon_bS_\pm}.$$

## First contribution: the ferroelectric itself

This is $a$, the same for both motions. In the example $P_s=20$ µC/cm² and the intrinsic coercive field is 1.5 MV/cm. The latter is the largest value of $-f'(P)$ for $P>0$, reached at $P_s/\sqrt3$, and equals $2|a|P_s/(3\sqrt3)$. So

$$|a|=\frac{3\sqrt3}{2}\,\frac{1.5}{20}=0.195\ \frac{\text{MV/cm}}{\text{µC/cm}^2},$$

which is 0.2168 in atomic units, and $4\pi/|a|=57.96$.

## Second contribution: the shared dielectric

Set $s=0$. For equal changes $S_+=D$, and the dielectric adds $4\pi/(\varepsilon_b+t/D)$. With $\varepsilon_b=25$ and $\varepsilon_D=9$ the denominator is $25+9\times10/5=43$, so

$$\frac{K_+}{|a|}=-1+\frac{57.96}{43}=+0.348 .$$

The condition $K_+>0$ reads $\varepsilon_b+\varepsilon_Dt/d<4\pi/|a|$, which gives $d>90/(57.96-25)=2.73$ nm.

For opposite changes $S_-=0$, and the dielectric adds nothing:

$$K_-=a<0\quad\text{for every } D .$$

A thicker dielectric raises $K_+$ and leaves $K_-$ where it was. The state $P_1=P_2=0$ is an equilibrium, but a saddle. The grains cannot remain there, because any small difference between them grows.

The physical reason is where the charge goes. If both grains polarize upward or downward together, the neutral plate must show compensating charge to the dielectric, and the resulting voltage opposes the polarization. If one polarizes up and the other down, the plate supplies positive charge to one and negative charge to the other by moving it sideways. Its potential stays at zero, the dielectric holds no charge, and no depolarizing field arises.

A separate solution of Poisson's equation in two dimensions, with the grains as long alternating stripes 20 nm wide, confirms this. The mean opposing field divided by $4\pi P$ is 0.02326, which is $1/43$, for equal polarizations, and zero for opposite ones.

## Third contribution: screening local to each grain

A local layer is not bypassed, because each grain's charge must pass through its own part of it. It adds $4\pi/(\varepsilon_b+t/s)$ to $K_-$. Take a rough effective length $s=0.10$ nm for both electrode faces together. The denominator is $25+10/0.10=125$, and

$$\frac{K_-}{|a|}=-1+\frac{57.96}{125}=-0.536 .$$

This tenth of a nanometre removes nearly half of the instability. In this lumped form the zero state would become stable against uniform opposite changes for $s>10/(57.96-25)=0.303$ nm. The lumped form holds for grains much wider than they are thick. For narrower ones the field lines also close sideways through the background dielectric, and the layer counts for less. For alternating stripes 20 nm wide the contribution is $+0.41$ instead of $+0.464$ and the threshold about 0.46 nm if $s$ is shared equally between the two faces, and $+0.37$ and about 1.4 nm if it all lies on one face. Poor electrodes also do not protect against finer patterns. For a variation $\cos kx$ and an equally shared layer, $K/|a|=-1+2\times57.96/\{t[\varepsilon_bk\coth(kt/2)+2/s]\}+\ell^2k^2$, with the gradient length $\ell=0.5$ nm of the next section. Its lowest value is about $-0.40$ at $s=0.31$ nm and still about $-0.30$ at $s=3$ nm, for domains 3 to 4 nm wide. A nonferroelectric layer between grain and metal counts toward $s$ in the same way.

## Fourth contribution: coupling through the grain boundary

Neighbouring regions may resist having different polarizations. Add an energy density $\tfrac12g(dP/dx)^2$ and define $\ell=\sqrt{g/|a|}$. As the strongest case for a given $g$, let the medium continue unbroken across the boundary, with free outer edges at $x=\pm W$, where $W$ is the grain width. The slowest variation with zero mean is $\sin(\pi x/2W)$. The metal compensates it point by point, so for $s=0$ its stiffness is

$$\frac{K}{|a|}=-1+\Big(\frac{\pi\ell}{2W}\Big)^2 .$$

With a rough $\ell=0.5$ nm, this coupling stabilizes grains narrower than $\pi\ell/2=0.785$ nm. At $W=20$ nm it adds $(0.785/20)^2\approx0.0015$, which is negligible.

The same formula shows that uniform grains are a favourable assumption for stability. Within a single grain of width $W$ the slowest zero-mean variation has half the wavelength, and it is unstable once $W>\pi\ell\approx1.6$ nm. A 20 nm grain on metal can thus also split internally.

The weights for opposite changes, in units of $|a|$, are:

| Contribution | Amount |
|---|---|
| Ferroelectric | $-1$ |
| Shared dielectric | $0$ |
| Local screening, 0.10 nm, wide-grain limit | $+0.464$ |
| Boundary coupling | $+0.0015$ |

## Cutting the plate

If the shared plate is what removes the depolarizing field, dividing it should bring the field back. In the ideal case each grain has its own $S_-=D$ and the opposite stiffness becomes $+0.348$. The Poisson solution for alternating stripes, with 2 nm gaps in the plate and uniform grains, shows how far this holds:

| Stripe width | Opposing field$/4\pi P$ | $K_-/\lvert a\rvert$ |
|---|---|---|
| 20 nm | 0.0113 | $-0.34$ |
| 40 nm | 0.0156 | $-0.10$ |
| 80 nm | 0.0188 | $+0.09$ |
| 160 nm | 0.0208 | $+0.21$ |

At 20 nm the cut does not rescue the zero state. Halving the mesh spacing there moves the field factor by $-0.00007$, far too little to change the sign. In the limit of a fine mesh the four factors fall by up to 0.00014 and the stiffnesses by up to about 0.01, so the last digits shown are uncertain but every sign stands.

A lumped estimate accounts for the trend. An island at potential $\phi$ has a capacitance $C_0\propto W$ to the outer electrodes and $C_m$ across each gap to a neighbour at $-\phi$. The two gaps add $2\times C_m\times2\phi$ to the charge, so the potential falls by the factor $1/(1+4C_m/C_0)=1/(1+c/W)$, with $c$ a length. The four rows give $c=21$, 20, 19 and 19 nm, which is nearly constant. This fitted $c$ is somewhat larger than the capacitances alone would give, because the polarization above a gap acts less strongly on the islands. Positive stiffness needs $43(1+c/W)<57.96$, or $W$ above roughly 57 nm. This width applies to the stripe geometry with grains forced to stay uniform. Since a wide grain can split over its own island, it is not a design rule.

## Where the pair ends up

Return to $s=0$ and $V=0$. Every term in $U$ other than $tf$ is then non-negative, so $U\ge2tf_{\min}$. Equality holds if $P_i=\pm P_s$, $q_i=P_i$ and $q_1+q_2=0$, that is, for $P_1=-P_2=\pm P_s$.

There are no other minima when $K_+>0$. Write $x_i=P_i/P_s$ and $n=4\pi/[\,|a|(\varepsilon_b+t/D)]=1.348$. Both grains feel the same field, and stationarity requires

$$x_i^3-x_i=-\tfrac n2(x_1+x_2).$$

Adding the two conditions gives

$$(x_1+x_2)\,(x_1^2-x_1x_2+x_2^2-1+n)=0 .$$

The quadratic form is never negative and $n>1$, so the second factor is positive and $x_2=-x_1$. The field then vanishes, leaving $x_1=0$, the saddle, or $x_1=\pm1$.

The energy released is $2At\,|f_{\min}|=\tfrac12|a|P_s^2At$. In device units $|a|P_s^2=0.195\times20^2\approx78$ J/cm³, and a grain 20 nm square has $At=4000$ nm³, which gives 973 eV. The thermal energy at 300 K is 0.026 eV. The charge moved sideways is $P_sA$, or 499 electrons.

A wall between the grains reduces the gain. The isolated profile $P_s\tanh(x/\sqrt2\,\ell)$ has equal gradient and Landau parts, together $\tfrac12|a|P_s^2\,\mathrm{sech}^4(x/\sqrt2\,\ell)$ above the minimum. Its integral is $\tfrac{2\sqrt2}{3}|a|P_s^2\ell$ per wall area. Over the area $Wt$ this is 46 eV, about 5% of the gain.

## How the difference grows

Let the polarization relax with viscosity $\rho$, $\rho\,dP_i/dt'=-f'(P_i)+E_i$, and measure time as $\tau=|a|t'/\rho$. With $m=P_-/P_s$ and $u=P_+/P_s$, expanding the cubes gives

$$\frac{dm}{d\tau}=m-m^3-3mu^2,\qquad \frac{du}{d\tau}=-\frac{K_+}{|a|}u-u^3-3um^2 .$$

For a starting size, use the thermal amplitude of the stable sum motion. Equipartition, $AtK_+p^2=\tfrac12k_BT$, gives $p=0.087$ µC/cm². Start with $P_1=2p$ and $P_2=0$, so that sum and difference both begin at $p$, or $m_0=0.00437$.

Since $u$ stays tiny, $m$ obeys $dm/d\tau=m(1-m^2)$, whose solution satisfies

$$\tau=\tfrac12\ln\frac{m^2(1-m_0^2)}{(1-m^2)\,m_0^2}.$$

Half saturation, $m=\tfrac12$, is reached at $\tau=4.88$, and integrating the full equations gives the same value.

Meanwhile the sum shrinks to 0.119 of its start. The linear rate alone would leave $e^{-0.348\times4.88}=0.183$. The rest comes from $3um^2$: since $\int m^2d\tau=\int m\,dm/(1-m^2)\approx\tfrac12\ln\tfrac43$, it supplies a further factor $(3/4)^{3/2}=0.65$, and $0.183\times0.65=0.119$. The growing difference helps to suppress the sum.

The viscosity is left open, so no time in seconds follows. Resistance in the plate would slow the exchange, but it does not enter $U$ and does not change the sign of $K_-$.

## Can a bias help?

A voltage can hold both grains at an equal $P\neq0$. The difference loop does not contain $V$, so for $s=0$ the opposite stiffness is the local curvature, $K_-=a+3bP^2$. It is negative for $|P|<P_s/\sqrt3=11.5$ µC/cm², the whole segment on which the ferroelectric has negative curvature.

At the edge of that segment the ferroelectric field is $-1.5$ MV/cm and the dielectric field is 10.3 MV/cm. The bias is $-1.5+5.16=3.66$ V. A rough breakdown field for the dielectric is 8 MV/cm, so with ideal electrodes the dielectric would fail first.

This verdict depends on the screening. With $s=0.10$ nm the unstable segment ends at $x=\sqrt{0.536/3}=0.423$. The charge is $q/P_s=x-(25/57.96)(x-x^3)$, which is 0.273 there and 0.411 at the ideal edge. The dielectric field scales with it to about 7 MV/cm, below the rough limit. That is enough to keep an equal pair of uniform grains equal, but not to reunite a split one. Stability against splitting inside a grain needs somewhat more: $x\approx0.44$ and 7.2 MV/cm if the layer is shared between the faces, and $x\approx0.48$ and nearly 8 MV/cm, at the rough limit, if it lies on one face. In a slow upward sweep the split pair becomes uniform only near 4.1 V, and the dielectric field then jumps to about 9.5 MV/cm, above the limit.

## Beside a real capacitor

The parameters are rough values in the regime of hafnium zirconium oxide in series with alumina. The intrinsic coercive field is uncertain, since real films can reverse through nucleation and wall motion at lower fields. At fixed $P_s$, $|a|$ is proportional to it. Above about $1.5\times57.96/43=2.0$ MV/cm the equal motion would be unstable as well, while the opposite one is unstable at any value if $s=0$.

Real grains differ in orientation and size, and real plates can collect charge by leakage. A fixed net charge on the plate adds a constant to the shared term. It therefore acts like a bias on the sum and drops out of the difference loop. Among the corrections sized here for the shared plate at zero bias, imperfect screening moves the result most, from $-1$ to $-0.54$ for wide grains and to about $-0.6$ for 20 nm stripes.

The assumption that carries the conclusion is $a<0$. If a film's unpolarized phase is a local minimum of its energy, then $a>0$, both stiffnesses are positive, and small differences between the grains die out. For polarized minima to exist beside the unpolarized one, the Landau energy then needs $b<0$ and a positive sixth-order term. In that case the two grains can stay at zero until a sufficiently large disturbance moves them. The numerical output below lists the values used.

## Computed values

```
INPUTS (rough typical values)
ferroelectric thickness      10.0 nm
dielectric thickness         5.0 nm
grain width                  20.0 nm
background constant          25.0
dielectric constant          9.0
saturation polarization      20.0 uC/cm2
intrinsic coercive field     1.50 MV/cm
STIFFNESS OF THE ZERO STATE
a                            -0.21681 a.u.
a                            -0.1949 (MV/cm)/(uC/cm2)
4 pi/|a|                     57.96
eps_b + eps_D t/d            43.00
equal mode K/|a|             +0.3479
opposite mode K/|a|          -1.0000
least d for equal mode       2.730 nm
POISSON SOLUTION, mean opposing field/(4 pi P)
shared plate, equal          0.02326
shared plate, opposite       0.0e+00
gap between cut islands      2.0 nm
cut, opposite,    20 nm     0.01134  K/|a| -0.343
cut, opposite,    40 nm     0.01556  K/|a| -0.098
cut, opposite,    80 nm     0.01876  K/|a| +0.087
cut, opposite,   160 nm     0.02080  K/|a| +0.206
20 nm, mesh 0.5 to 0.25 nm   -0.00007 shift
20 nm, fine mesh K/|a|       -0.347
END STATE AND GROWTH
energy gain of the pair      973.0 eV
charge moved per grain       499 electrons
kT at 300 K                 0.0259 eV
thermal seed                 0.0874 uC/cm2
time to half saturation      4.884 viscosity/|a|
same from logistic law       4.884 viscosity/|a|
sum mode left / its start    0.119
BIAS NEEDED TO LEAVE THE UNSTABLE SEGMENT
polarization at its edge     11.55 uC/cm2
bias                         3.66 V
field in dielectric          10.32 MV/cm
rough breakdown field        8.0 MV/cm
NEGLECTED EFFECTS
screening length, both sides 0.10 nm (rough)
opposite K/|a| with it       -0.536
length that would stabilize  0.303 nm
gradient length              0.50 nm (rough)
grain width that stabilizes  0.785 nm
wall energy of the pair      45.9 eV
wall energy / energy gain    0.0471
```
